**Hydrogenic exciton binding with electronic and full lattice screening**

The program tests E_b = Ry μ/ε² and a = a0 ε/μ, where E_b is the exciton binding energy, a its radius, μ the reduced mass in free-electron masses, ε the dielectric constant, Ry the Rydberg energy and a0 the Bohr radius. It asserts that radial diagonalization reproduces both formulas for ε = 4.4 and ε = 20, and that the ratio of the bindings is (20/4.4)². It also asserts the phonon-exchange and polaron self-energy integrals, both limits of the Haken potential, the anisotropic trial energy and the field at which the barrier top meets the level. The output gives bindings of 351.4 and 17.0 meV, a ratio of 20.66. With the fundamental gap held fixed at 6 eV, the optical gap rises by 5.6 percent of that value. This leaves out the polaron shifts, which lower the fundamental gap by 370 meV; with them the fully screened estimate of the optical gap is about 5.61 eV, slightly below the clamped-lattice value of 5.65 eV. With an 80 meV phonon the Haken potential gives 118 meV, counted from the polaron gap; this is an interpolating estimate at intermediate coupling. Weaker electronic screening at short distance raises the clamped-lattice binding by 46 percent in the model used, for a chosen screening length of 0.05 nm; the increase depends steeply on that length. All inputs are round model parameters in the rough regime of hafnia films.

## Numerical check

```python
"""Hydrogenic exciton: binding = Ry*mu/eps^2 and radius = a0*eps/mu.
Result under test: replacing electronic screening (eps_el) by full lattice
screening (eps_full) divides the fundamental-minus-optical gap difference
by (eps_full/eps_el)^2. mu is the reduced mass in free-electron masses.
A Haken potential interpolates between the limits; its binding is counted
from the polaron gap. Internal units: eV, nm and V/nm (1 V/nm = 10 MV/cm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

RYDBERG = const.value("Rydberg constant times hc in eV")
BOHR = const.value("Bohr radius") * 1e9
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18    # eV nm^2

# Round model inputs
mass_e = 1.0
mass_h = 1.0
mu = mass_e * mass_h / (mass_e + mass_h)
eps_el, eps_full = 4.4, 20.0
gap = 6.0
phonon, phonon_soft = 0.080, 0.050
temperature = 300.0
field_use = 0.1
core_length = 0.05
inv_mu_perp, inv_mu_par = 2.4, 1.2


def binding(eps):
    return RYDBERG * mu / eps**2


def radius(eps):
    return BOHR * eps / mu


def ground_state(eps_long, extra=0.0, length=1.0):
    """Binding and 1/<1/r> for -C/r*(1/eps_long + extra*exp(-r/length))."""
    step, count = 0.002, 15000
    r = step * np.arange(1, count + 1)
    hop = KINETIC / (mu * step**2)
    potential = -COULOMB / r * (1 / eps_long + extra * np.exp(-r / length))
    energy, vector = eigh_tridiagonal(
        2 * hop + potential, -hop * np.ones(count - 1),
        select="i", select_range=(0, 0), lapack_driver="stebz")
    weight = vector[:, 0]**2
    return -energy[0], weight.sum() / np.sum(weight / r)


# Hydrogenic formulas against radial diagonalization
numeric = {}
for eps in (eps_el, eps_full):
    numeric[eps] = ground_state(eps)
    assert abs(numeric[eps][0] / binding(eps) - 1) < 1e-3
    assert abs(numeric[eps][1] / radius(eps) - 1) < 1e-3
ratio = binding(eps_el) / binding(eps_full)
numeric_ratio = numeric[eps_el][0] / numeric[eps_full][0]
assert abs(numeric_ratio / (eps_full / eps_el)**2 - 1) < 2e-3

# Phonon exchange and polaron self-energy
kappa = 1 / eps_el - 1 / eps_full
polaron_length = np.sqrt(KINETIC / (mass_e * phonon))
soft_length = np.sqrt(KINETIC / (mass_e * phonon_soft))
alpha = kappa * np.sqrt(RYDBERG * mass_e / phonon)
for distance in (0.3, 0.7, 2.0):
    integral = quad(
        lambda q: distance * np.sinc(q * distance / np.pi)
        / (1 + (polaron_length * q)**2), 0, 200, limit=1000)[0]
    exchange = 2 / np.pi * integral
    assert abs(exchange - (1 - np.exp(-distance / polaron_length))) < 1e-5
self_energy = COULOMB * kappa / np.pi * quad(
    lambda q: 1 / (1 + (polaron_length * q)**2), 0, np.inf)[0]
assert abs(self_energy / (alpha * phonon) - 1) < 1e-6

# Each limit passes its own consistency test
assert binding(eps_el) > phonon and radius(eps_el) < polaron_length
assert binding(eps_full) < phonon and radius(eps_full) > polaron_length

# Haken potential: limits of long and short polaron length, then the example
long_limit = ground_state(eps_full, kappa, 1000.0)[0]
short_limit = ground_state(eps_full, kappa, 0.02)[0]
assert abs(long_limit / binding(eps_el) - 1) < 3e-3
assert abs(short_limit / binding(eps_full) - 1) < 2e-2
haken, haken_radius = ground_state(eps_full, kappa, polaron_length)
haken_soft = ground_state(eps_full, kappa, soft_length)[0]
assert binding(eps_full) < haken < haken_soft < binding(eps_el)

# Electronic screening that weakens at short distance
core_binding = ground_state(eps_el, 1 - 1 / eps_el, core_length)[0]
assert core_binding > binding(eps_el)


# Anisotropic mass with an ellipsoidal trial function, axis ratio t < 1
def anisotropic_binding(t):
    w = np.sqrt(1 - t**2)
    attraction = np.arcsin(w) / w
    kinetic = (2 * inv_mu_perp + inv_mu_par / t**2) / 3
    return RYDBERG * attraction**2 / (eps_el**2 * kinetic)


best = minimize_scalar(lambda t: -anisotropic_binding(t),
                       bounds=(0.3, 0.999), method="bounded")
axis_ratio, aniso = best.x, -best.fun
for t in (0.6, axis_ratio):
    def shape(c):
        return np.sqrt(1 - c**2 + c**2 / t**2)
    norm = quad(lambda c: shape(c)**-3, 0, 1)[0]
    inverse_r = quad(lambda c: shape(c)**-2, 0, 1)[0] / norm
    k_perp = quad(lambda c: (1 - c**2) * shape(c)**-5, 0, 1)[0] / norm
    k_par = quad(lambda c: c**2 / t**4 * shape(c)**-5, 0, 1)[0] / norm
    direct = RYDBERG * inverse_r**2 / (
        eps_el**2 * (inv_mu_perp * k_perp + inv_mu_par * k_par))
    assert abs(direct / anisotropic_binding(t) - 1) < 1e-7


# Field at which the barrier top meets the unshifted exciton level
def saddle_field(eps):
    return binding(eps)**2 * eps / (4 * COULOMB)


for eps in (eps_el, eps_full):
    field = saddle_field(eps)
    top = minimize_scalar(
        lambda x: COULOMB / (eps * x) + field * x,
        bounds=(0.1 * radius(eps), 50 * radius(eps)), method="bounded")
    assert abs(top.fun / binding(eps) - 1) < 1e-6

thermal = const.k * temperature / const.e

print(f"Rydberg energy: {RYDBERG:.4f} eV")
print(f"Bohr radius: {BOHR:.5f} nm")
print(f"electron mass, hole mass: {mass_e:.1f}, {mass_h:.1f} m0")
print(f"reduced mass: {mu:.2f} m0")
print(f"dielectric constants: {eps_el:.1f}, {eps_full:.1f} (no unit)")
print(f"fundamental gap, input, held fixed: {gap:.2f} eV")
for name, eps in (("electronic", eps_el), ("full", eps_full)):
    print(f"{name} screening, binding: {1000*binding(eps):.1f} meV")
    print(f"{name} screening, numerical: {1000*numeric[eps][0]:.1f} meV")
    print(f"{name} screening, radius: {radius(eps):.3f} nm")
    print(f"{name} screening, optical gap: {gap-binding(eps):.3f} eV")
    print(f"{name} saddle field: {10*saddle_field(eps):.3f} MV/cm")
print(f"ratio of gap differences: {ratio:.2f} (no unit)")
print(f"ratio from diagonalization: {numeric_ratio:.2f} (no unit)")
shift = binding(eps_el) - binding(eps_full)
print(f"change of optical gap: {1000*shift:.1f} meV")
print(f"change relative to gap: {100*shift/gap:.1f} percent")
print(f"phonon energy, input: {1000*phonon:.0f} meV")
print(f"polaron length: {polaron_length:.3f} nm")
print(f"kappa: {kappa:.4f} (no unit)")
print(f"Froehlich coupling alpha: {alpha:.2f} (no unit)")
print(f"polaron shift per carrier: {1000*self_energy:.0f} meV")
print(f"polaron lowering of gap: {2000*self_energy:.0f} meV")
print(f"Haken binding from polaron gap: {1000*haken:.0f} meV")
print(f"Haken radius 1/<1/r>: {haken_radius:.2f} nm")
print(f"softer phonon, input: {1000*phonon_soft:.0f} meV")
print(f"Haken binding, softer phonon: {1000*haken_soft:.0f} meV")
print(f"short-range screening length: {core_length:.2f} nm")
print(f"binding with weak core screening: {1000*core_binding:.0f} meV")
core_change = 100 * (core_binding / binding(eps_el) - 1)
print(f"increase from core screening: {core_change:.0f} percent")
print(f"reduced mass, perpendicular: {1/inv_mu_perp:.3f} m0")
print(f"reduced mass, parallel: {1/inv_mu_par:.3f} m0")
print(f"best trial axis ratio: {axis_ratio:.3f} (no unit)")
print(f"anisotropic binding, electronic: {1000*aniso:.1f} meV")
aniso_change = 100 * (aniso / binding(eps_el) - 1)
print(f"increase from anisotropy: {aniso_change:.1f} percent")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {1000*thermal:.1f} meV")
print(f"operating field, input: {10*field_use:.1f} MV/cm")
print("all good")
```

Output:

```
Rydberg energy: 13.6057 eV
Bohr radius: 0.05292 nm
electron mass, hole mass: 1.0, 1.0 m0
reduced mass: 0.50 m0
dielectric constants: 4.4, 20.0 (no unit)
fundamental gap, input, held fixed: 6.00 eV
electronic screening, binding: 351.4 meV
electronic screening, numerical: 351.4 meV
electronic screening, radius: 0.466 nm
electronic screening, optical gap: 5.649 eV
electronic saddle field: 0.943 MV/cm
full screening, binding: 17.0 meV
full screening, numerical: 17.0 meV
full screening, radius: 2.117 nm
full screening, optical gap: 5.983 eV
full saddle field: 0.010 MV/cm
ratio of gap differences: 20.66 (no unit)
ratio from diagonalization: 20.66 (no unit)
change of optical gap: 334.4 meV
change relative to gap: 5.6 percent
phonon energy, input: 80 meV
polaron length: 0.690 nm
kappa: 0.1773 (no unit)
Froehlich coupling alpha: 2.31 (no unit)
polaron shift per carrier: 185 meV
polaron lowering of gap: 370 meV
Haken binding from polaron gap: 118 meV
Haken radius 1/<1/r>: 0.55 nm
softer phonon, input: 50 meV
Haken binding, softer phonon: 149 meV
short-range screening length: 0.05 nm
binding with weak core screening: 515 meV
increase from core screening: 46 percent
reduced mass, perpendicular: 0.417 m0
reduced mass, parallel: 0.833 m0
best trial axis ratio: 0.782 (no unit)
anisotropic binding, electronic: 363.4 meV
increase from anisotropy: 3.4 percent
temperature: 300 K
thermal energy: 25.9 meV
operating field, input: 1.0 MV/cm
all good
```
